# Why Skew Scattering Cannot Appear Before Third Order in the Impurity Potential: a program that tests the result

```python
"""
Result under test: for a static Hermitian potential V the elastic rates are
symmetric at order V^2. The first possible antisymmetric part is of order V^3:
  w_a(k'<-k) = (2 pi)^2 delta(E-E') sum_q delta(E-E_q) Im[V_kk' V_k'q V_qk].
Part A: wave packets in three chains (hopping -1, hbar = 1) whose end sites
  are joined by strength*coupling, a Hermitian matrix.
Part B: massive Dirac band H = hv k.sigma + m sigma_z with point impurities.
  hv: velocity times hbar (eV nm), m: half gap (eV), EF: Fermi energy (eV),
  V0: impurity strength (eV nm^2), n_imp: impurity density (nm^-2),
  chi: scattering angle, cos(theta) = m/EF, dos: states per eV and nm^2.
Conductivities inside functions are in e^2/hbar.
"""
import numpy as np
from scipy import constants as sc

# ---------- Part A: direct Schroedinger propagation ----------
SITES, K0, WIDTH, START, TIME = 200, 1.3, 12.0, 85.0, 85.0
site = np.arange(1, SITES + 1)
packet = np.exp(-(site - START)**2 / (4 * WIDTH**2) - 1j * K0 * site)
packet /= np.linalg.norm(packet)


def probabilities(coupling, strength):
    """P[a, b]: probability to end in chain a after starting in chain b."""
    chain = -(np.eye(SITES, k=1) + np.eye(SITES, k=-1))
    ham = np.kron(np.eye(3), chain).astype(complex)
    ends = np.arange(3) * SITES
    ham[np.ix_(ends, ends)] += strength * coupling
    energy, modes = np.linalg.eigh(ham)
    start = np.kron(np.eye(3), packet[:, None])
    coeff = modes.conj().T @ start
    final = modes @ (np.exp(-1j * energy * TIME)[:, None] * coeff)
    return (abs(final)**2).reshape(3, SITES, 3).sum(axis=1)


k_grid = np.linspace(0, np.pi, 2001)[1:-1]
weight = abs(np.sin(np.outer(k_grid, site)) @ packet)**2
weight /= weight.sum()
sin_k, cos_k = np.sin(k_grid), np.cos(k_grid)

c01, c02, c12 = np.exp(0.9j), 0.8, 1.1
coupling = np.array([[0, c01, c02], [np.conj(c01), 0, c12], [c02, c12, 0]])
step = 0.06
runs = {s: probabilities(coupling, s)
        for s in (step, -step, step / 2, -step / 2)}


def odd_part(s):
    return (runs[s] - runs[-s]) / (2 * s**3)


def even_part(s):
    return (runs[s] + runs[-s]) / (2 * s**2)


off = ~np.eye(3, dtype=bool)
third = (4 * odd_part(step / 2) - odd_part(step)) / 3
second = (4 * even_part(step / 2) - even_part(step)) / 3
third_anti, third_sym = (third - third.T) / 2, (third + third.T) / 2
triple = coupling.T * (coupling @ coupling)
law_second = 4 * (weight @ sin_k**2) * abs(coupling)**2
law_anti = 8 * (weight @ sin_k**3) * triple.imag
law_sym = -8 * (weight @ (sin_k**2 * cos_k)) * triple.real
# The remaining error is of fourth relative order in the coupling strength.
assert np.allclose(second[off], law_second[off], rtol=5e-3)
assert np.allclose(third_anti[off], law_anti[off], rtol=5e-3)
assert np.allclose(third_sym[off], law_sym[off], rtol=1e-2)
# Total rate into a channel equals total rate out of it.
assert np.allclose(runs[step].sum(axis=1), 1, atol=1e-6)
# A real coupling gives symmetric probabilities even when it is strong.
real_case = probabilities(abs(coupling), 0.3)
assert np.allclose(real_case, real_case.T, atol=1e-6)
assert real_case[1, 0] > 0.05

# ---------- Part B: massive Dirac band ----------
hv, m, EF, V0, n_imp = 0.3, 0.03, 0.1, 0.4, 0.2
cutoff, temperature = 0.3, 10.0          # eV, K
warping, imp_range, n_mag = 0.25, 0.5, 1.0   # eV nm^3, nm, nm^-2
p = np.sqrt(EF**2 - m**2)
kF = p / hv
dos = EF / (2 * np.pi * hv**2)
sx = np.array([[0, 1], [1, 0]], complex)
sy = np.array([[0, -1j], [1j, 0]])
sz = np.diag([1.0, -1.0]).astype(complex)


def dirac(kx, ky, mass):
    kx, ky = np.asarray(kx)[..., None, None], np.asarray(ky)[..., None, None]
    return hv * (kx * sx + ky * sy) + mass * sz


def upper_states(angles, mass):
    ham = dirac(kF * np.cos(angles), kF * np.sin(angles), mass)
    return np.linalg.eigh(ham)[1][..., 1]


def log_integral(a):
    """Integral of dx/(a-x) from 0 to cutoff^2, for Im a > 0."""
    return np.log(a) - np.log(a - cutoff**2)


def local_green(z0, z1):
    """Diagonal of the local Green function with dressed energy and mass."""
    scale = log_integral(z0**2 - z1**2) / (4 * np.pi * hv**2)
    return np.array([z0 + z1, z0 - z1]) * scale


# Local Green function from matrix inversion on a momentum grid.
nk, eta = 4000, 0.01
k_mid = (np.arange(nk) + 0.5) * cutoff / hv / nk
green_sum = np.zeros((2, 2), complex)
for direction in np.arange(8) * np.pi / 4:
    ham_k = dirac(k_mid * np.cos(direction), k_mid * np.sin(direction), m)
    inverse = np.linalg.inv((EF + 1j * eta) * np.eye(2) - ham_k)
    green_sum += np.einsum('k,kij->ij', k_mid, inverse)
green_sum *= (cutoff / hv / nk) * (2 * np.pi / 8) / (2 * np.pi)**2
assert np.allclose(green_sum, np.diag(local_green(EF + 1j * eta, m)),
                   rtol=1e-4, atol=1e-6)

n_ang = 72
phi = 2 * np.pi * np.arange(n_ang) / n_ang
chi = phi[:, None] - phi[None, :]        # final minus initial direction


def skew_factor(mass):
    """Closed form of Im of the averaged triple overlap, without sin(chi)."""
    return 0.25 * (1 - (mass / EF)**2) * mass / EF


for mass in (m, -m):
    u = upper_states(phi, mass)
    overlap = u.conj() @ u.T             # overlap[i, j] = <i|j>
    two_step = overlap @ overlap / n_ang
    product = overlap.T * two_step
    assert np.allclose(product.imag, skew_factor(mass) * np.sin(chi),
                       atol=1e-12)


def squared_t(strength):
    """All-order |T|^2 for one point impurity; final row, initial column."""
    t = strength / (1 - strength * local_green(EF + 1e-13j, m))
    u = upper_states(phi, m)
    return abs((u.conj() * t) @ u.T)**2


weak = 0.004
t_plus, t_minus = squared_t(weak), squared_t(-weak)
t_even, t_odd = (t_plus + t_minus) / 2, (t_plus - t_minus) / 2
cos_t = m / EF
sin2_t = 1 - cos_t**2
born = (1 + cos_t**2 + sin2_t * np.cos(chi)) / 2
assert np.allclose(t_even / weak**2, born, atol=1e-3)
anti_law = 2 * np.pi * dos * skew_factor(m) * np.sin(chi)
assert np.allclose((t_odd - t_odd.T) / 2 / weak**3, anti_law,
                   atol=1e-3 * abs(anti_law).max())


def drift(strength):
    """Solve the collision equation for a push along x.
    Returns the relaxation rate (eV) and the tangent of the drift angle."""
    rate = 2 * np.pi * n_imp * dos * squared_t(strength) / n_ang
    collision = rate - np.diag(rate.sum(axis=0))
    unit = abs(collision).max()
    f = np.linalg.lstsq(-collision / unit, np.cos(phi), rcond=1e-10)[0] / unit
    along, across = 2 * f @ np.cos(phi) / n_ang, 2 * f @ np.sin(phi) / n_ang
    return along / (along**2 + across**2), across / along


def relaxation_rate(strength):
    return np.pi / 2 * n_imp * strength**2 * dos * (1 + 3 * cos_t**2)


def skew_rate(strength):
    return np.pi**2 / 2 * n_imp * strength**3 * dos**2 * sin2_t * cos_t


rate_p, tan_p = drift(weak)
rate_m, tan_m = drift(-weak)
assert np.isclose((rate_p + rate_m) / 2, relaxation_rate(weak), rtol=1e-3)
assert np.isclose((tan_p - tan_m) / 2,
                  skew_rate(weak) / relaxation_rate(weak), rtol=1e-3)


def ladder(density, strength):
    """Ladder sum for (sigma_xy, sigma_yy); crossed diagrams left out.
    Real energy shifts are absorbed in EF and m."""
    s_up = s_down = -1e-10j
    for _ in range(200):
        z0 = EF - (s_up + s_down) / 2
        z1 = m + (s_up - s_down) / 2
        t = strength / (1 - strength * local_green(z0, z1))
        s_up, s_down = 1j * density * t.imag
    a = z0**2 - z1**2
    size = -log_integral(a).imag / (4 * np.pi * hv**2 * a.imag)
    bubble = (z0 + z1) * np.conj(z0 - z1) * size
    q = bubble / (1 - density * t[0] * np.conj(t[1]) * bubble)
    return hv**2 * q.imag / np.pi, hv**2 * q.real / np.pi


rate_all, tan_all = drift(V0)
dilute_xy, dilute_yy = ladder(1e-6, V0)
assert np.isclose(dilute_xy / dilute_yy, -tan_all, rtol=1e-3)
# Density-independent Hall part of the ladder sum. Crossed diagrams, left out
# here, are of the same order and opposite sign. The third-order skew term is
# odd in strength and cancels.
denominator = EF**2 + 3 * m**2
rest_law = -4 * m * EF * (EF**2 + m**2) / denominator**2      # e^2/h
rest_num = np.pi * (ladder(1e4, 1e-4)[0] + ladder(1e4, -1e-4)[0])
assert np.isclose(rest_num, rest_law, rtol=5e-3)

# ---------- Worked example ----------
hbar_eVs = sc.hbar / sc.e
gamma, gamma_skew = relaxation_rate(V0), skew_rate(V0)
tan_third = gamma_skew / gamma
speed = hv * 1e-9 / hbar_eVs                                  # m/s
tau = hbar_eVs / gamma
mobility = tau * speed**2 / EF * 1e4                          # cm^2/(V s)
path = hv * p / EF / gamma
skew_length = hv * p / EF / gamma_skew
sigma_yy = 2 * np.pi * dos * (hv * p / EF)**2 / (2 * gamma)   # e^2/h
sigma_skew = -tan_third * sigma_yy
ladder_xy, ladder_yy = (2 * np.pi * s for s in ladder(n_imp, V0))
assert np.isclose(2 * np.pi * ladder(1e-6, weak)[1] * 1e-6,
                  sigma_yy * n_imp * (V0 / weak)**2, rtol=1e-2)
equal_density = n_imp * sigma_skew / rest_law
quarter = n_ang // 4
full = squared_t(V0)
left, right = full[quarter, 0], full[-quarter, 0]
asym_all = (left - right) / (left + right)
asym_third = np.pi * dos * V0 * sin2_t * cos_t / (1 + cos_t**2)

kT = sc.k * temperature / sc.e
x = np.linspace(-20, 20, 4001)
thermal = 1 / np.cosh(x / 2)**2
energies = EF + kT * x
yy_shape = (energies**2 - m**2) / (energies**2 + 3 * m**2)
tan_shape = (thermal @ yy_shape**2) / (thermal @ yy_shape)
thermal_change = tan_shape / (p**2 / denominator) - 1
warp_fraction = warping * kF**3 / EF
range_loss = 1 - np.exp(-2 * (kF * imp_range)**2)
mag_strength = m / n_mag
mag_fraction = n_mag * mag_strength**2 / (n_imp * V0**2)

print(f"Chains: coupling strength = {step:.2f} hopping")
print(f"Chains: P(0 to 1) = {runs[step][1, 0]:.6f}")
print(f"Chains: P(1 to 0) = {runs[step][0, 1]:.6f}")
print(f"Chains: 2nd-order coeff 0 to 1, packets = {second[1, 0]:.4f}")
print(f"Chains: 2nd-order coeff 1 to 0, packets = {second[0, 1]:.4f}")
print(f"Chains: 2nd-order coeff, formula = {law_second[1, 0]:.4f}")
print(f"Chains: 3rd-order antisym, packets = {third_anti[1, 0]:.4f}")
print(f"Chains: 3rd-order antisym, formula = {law_anti[1, 0]:.4f}")
print(f"Chains: 3rd-order sym, packets = {third_sym[1, 0]:.4f}")
print(f"Chains: 3rd-order sym, formula = {law_sym[1, 0]:.4f}")
print(f"Real coupling 0.3: P(0 to 1) = {real_case[1, 0]:.6f}")
print(f"Real coupling 0.3: P(1 to 0) = {real_case[0, 1]:.6f}")
print(f"hbar*v = {hv:.2f} eV nm")
print(f"Half gap m = {m:.3f} eV")
print(f"Fermi energy = {EF:.3f} eV")
print(f"Impurity strength V0 = {V0:.2f} eV nm^2")
print(f"Impurity density = {n_imp:.2f} nm^-2")
print(f"Band cutoff = {cutoff:.2f} eV")
print(f"Temperature = {temperature:.0f} K")
print(f"cos(theta) = {cos_t:.3f}")
print(f"Fermi wavenumber = {kF:.4f} nm^-1")
print(f"Density of states = {dos:.4f} eV^-1 nm^-2")
print(f"V0 times density of states = {V0 * dos:.4f}")
print(f"Asymmetry at 90 deg, third order = {asym_third:.4f}")
print(f"Asymmetry at 90 deg, all orders = {asym_all:.4f}")
print(f"Relaxation rate hbar/tau = {gamma:.5f} eV")
print(f"Skew rate hbar/tau_perp = {gamma_skew:.6f} eV")
print(f"Relaxation time = {tau * 1e12:.4f} ps")
print(f"Mobility = {mobility:.0f} cm2/Vs")
print(f"Mean free path = {path:.2f} nm = {path * 10:.1f} angstrom")
print(f"Skew length = {skew_length:.1f} nm = {skew_length * 10:.0f} angstrom")
print(f"tan(drift angle), third order = {tan_third:.4f}")
print(f"Drift angle, third order = {np.degrees(np.arctan(tan_third)):.2f} deg")
print(f"tan(drift angle), all orders = {tan_all:.4f}")
print(f"Relaxation rate, all orders = {rate_all:.5f} eV")
print(f"Longitudinal conductivity = {sigma_yy:.3f} e^2/h")
print(f"Skew Hall conductivity sigma_xy = {sigma_skew:.4f} e^2/h")
print(f"Density-independent sigma_xy, ladder only = {rest_law:.4f} e^2/h")
print(f"Ladder sum total sigma_xy = {ladder_xy:.4f} e^2/h")
print(f"Ladder sum sigma_yy = {ladder_yy:.3f} e^2/h")
print(f"Density where skew matches constant ladder part = {equal_density:.4f} nm^-2")
print(f"Neglected: 1/(kF*path) = {1 / (kF * path):.3f}")
print(f"Neglected: mean impurity shift n*V0 = {n_imp * V0:.3f} eV")
print(f"Neglected: thermal change of tan = {100 * thermal_change:.3f} %")
print(f"Warping coefficient (rough) = {warping:.2f} eV nm^3")
print(f"Neglected: warping energy / EF = {100 * warp_fraction:.1f} %")
print(f"Impurity range (rough) = {imp_range:.1f} nm")
print(f"Neglected: range loss of 90 deg rate = {100 * range_loss:.1f} %")
print(f"Magnetic dopant density (rough) = {n_mag:.1f} nm^-2")
print(f"Dopant exchange strength = {mag_strength:.3f} eV nm^2")
print(f"Neglected: dopant / impurity n*V^2 = {100 * mag_fraction:.1f} %")
print("all tests passed")
```

Printed output:

```
Chains: coupling strength = 0.06 hopping
Chains: P(0 to 1) = 0.013973
Chains: P(1 to 0) = 0.011883
Chains: 2nd-order coeff 0 to 1, packets = 3.7077
Chains: 2nd-order coeff 1 to 0, packets = 3.7077
Chains: 2nd-order coeff, formula = 3.7078
Chains: 3rd-order antisym, packets = 4.9224
Chains: 3rd-order antisym, formula = 4.9226
Chains: 3rd-order sym, packets = -1.0802
Chains: 3rd-order sym, formula = -1.0804
Real coupling 0.3: P(0 to 1) = 0.216521
Real coupling 0.3: P(1 to 0) = 0.216521
hbar*v = 0.30 eV nm
Half gap m = 0.030 eV
Fermi energy = 0.100 eV
Impurity strength V0 = 0.40 eV nm^2
Impurity density = 0.20 nm^-2
Band cutoff = 0.30 eV
Temperature = 10 K
cos(theta) = 0.300
Fermi wavenumber = 0.3180 nm^-1
Density of states = 0.1768 eV^-1 nm^-2
V0 times density of states = 0.0707
Asymmetry at 90 deg, third order = 0.0557
Asymmetry at 90 deg, all orders = 0.0487
Relaxation rate hbar/tau = 0.01129 eV
Skew rate hbar/tau_perp = 0.000539 eV
Relaxation time = 0.0583 ps
Mobility = 1211 cm2/Vs
Mean free path = 25.35 nm = 253.5 angstrom
Skew length = 530.7 nm = 5307 angstrom
tan(drift angle), third order = 0.0478
Drift angle, third order = 2.73 deg
tan(drift angle), all orders = 0.0425
Relaxation rate, all orders = 0.00921 eV
Longitudinal conductivity = 4.031 e^2/h
Skew Hall conductivity sigma_xy = -0.1925 e^2/h
Density-independent sigma_xy, ladder only = -0.8110 e^2/h
Ladder sum total sigma_xy = -0.8134 e^2/h
Ladder sum sigma_yy = 4.449 e^2/h
Density where skew matches constant ladder part = 0.0475 nm^-2
Neglected: 1/(kF*path) = 0.124
Neglected: mean impurity shift n*V0 = 0.080 eV
Neglected: thermal change of tan = -0.007 %
Warping coefficient (rough) = 0.25 eV nm^3
Neglected: warping energy / EF = 8.0 %
Impurity range (rough) = 0.5 nm
Neglected: range loss of 90 deg rate = 4.9 %
Magnetic dopant density (rough) = 1.0 nm^-2
Dopant exchange strength = 0.030 eV nm^2
Neglected: dopant / impurity n*V^2 = 2.8 %
all tests passed
```
